SOLUTION KEY: THE VARIATIONAL PRINCIPLE FOR SLOW COLLECTIVE VARIABLES (TICA)

QUESTION

A point defect in a gate oxide hops among n ≥ 2 sites. The hopping is a stationary Markov process in continuous time with rates k_ij from site i to site j and equilibrium probabilities π_i > 0. It obeys detailed balance, π_i k_ij = π_j k_ji, and every site can be reached from every other. The slowest relaxation time is t₂.

Prove the following by two different methods.

(i) For every nonzero mean-free function f of the site and every lag τ > 0, C_f(τ)/C_f(0) ≤ exp(−τ/t₂).

(ii) Among linear combinations f = Σ_a w_a χ_a of m mean-free, linearly independent descriptors, the largest ratio C_f(τ)/C_f(0) is the largest eigenvalue λ̂ of C(τ)w = λ C(0)w. The implied time t̂ = −τ/ln λ̂ satisfies t̂ ≤ t₂.

(iii) The error of the eigenvalue is of second order in the error of the eigenfunction.

State what each method assumes, then apply the result to the four-site model given at the end.

NOTATION AND COMMON GROUND

The inner product is ⟨f,g⟩ = Σ_i π_i f_i g_i, with ‖f‖² = ⟨f,f⟩. Mean-free means ⟨1,f⟩ = 0. The generator acts on functions as

(Lf)_i = Σ_j k_ij (f_j − f_i).

The operator T_τ = exp(τL) gives the conditional expectation of f after a time τ, so that

C_f(τ) = E[f(X₀) f(X_τ)] = ⟨f, T_τ f⟩,
C_ab(τ) = ⟨χ_a, T_τ χ_b⟩.

Write R(f) = C_f(τ)/C_f(0). For a linear combination this is R(w) = wᵀC(τ)w / wᵀC(0)w. Linear independence makes C(0) positive definite.

Insert L into −⟨f,Lg⟩, exchange the names i and j, use detailed balance, and average the two forms:

𝓔(f,g) = −⟨f,Lg⟩ = ½ Σ_ij π_i k_ij (f_i − f_j)(g_i − g_j).   (1)

Three facts follow from (1).
– L is symmetric in the inner product, and so is T_τ. Hence C(τ) is a symmetric matrix.
– 𝓔(f,f) ≥ 0. It vanishes only if f is equal on all sites joined by a nonzero rate, which means that f is constant, because all sites are connected.
– ⟨1,Lf⟩ = 0, so T_τ keeps a mean-free function mean-free.

The rate 1/t₂ is the smallest nonzero eigenvalue of −L. Put λ₂ = exp(−τ/t₂).

METHOD A: EXPANSION IN EIGENFUNCTIONS   [7 marks]

A1. Basis. Since L is symmetric in a finite-dimensional inner-product space, it has a complete orthonormal set of real eigenfunctions ψ_i. By (1) the eigenvalues of −L are nonnegative, and zero belongs to the constant ψ₁ = 1 alone. Number the others so that

Lψ_i = −ψ_i/t_i,  t₂ ≥ t₃ ≥ … ≥ t_n > 0.

Then T_τψ_i = λ_iψ_i with λ_i = exp(−τ/t_i), and 1 > λ₂ ≥ λ₃ ≥ … > 0.

A2. The bound. A mean-free f has no component along ψ₁. With c_i = ⟨ψ_i,f⟩,

C_f(0) = Σ_{i≥2} c_i²,
C_f(τ) = Σ_{i≥2} c_i² λ_i.

The ratio R(f) is thus an average of the λ_i with nonnegative weights c_i²/Σc_j². An average does not exceed the largest member, so 0 < R(f) ≤ λ₂. This is (i). Equality holds if and only if every ψ_i present in f has t_i = t₂.

A3. Linear combinations. R(w) does not change when w is multiplied by a number, so maximise wᵀC(τ)w under the constraint wᵀC(0)w = 1. The constraint set is closed and bounded, hence a maximum exists. With a multiplier λ, stationarity of

wᵀC(τ)w − λ(wᵀC(0)w − 1)

gives 2C(τ)w − 2λC(0)w = 0, that is,

C(τ)w = λ C(0)w.   (2)

Multiplication by wᵀ from the left shows λ = R(w). Each eigenvalue is therefore the ratio reached by its own eigenvector, and the maximum is the largest eigenvalue λ̂. Every w defines a mean-free f, so A2 gives 0 < λ̂ ≤ λ₂ < 1. The function −τ/ln x increases with x on 0 < x < 1, hence

t̂ = −τ/ln λ̂ ≤ −τ/ln λ₂ = t₂.

This is (ii).

A4. Order of the error. Let f have a nonzero component along ψ₂ and scale it so that this component is 1:

f = ψ₂ + δ,  δ = Σ_{i≥3} c_iψ_i,  ‖δ‖² = Σ_{i≥3} c_i².

The sums of A2 give

λ₂ − R(f) = Σ_{i≥3} c_i²(λ₂ − λ_i) / (1 + ‖δ‖²).   (3)

No term linear in the c_i is present. Since 0 < λ_i ≤ λ₂,

0 ≤ λ₂ − R(f) ≤ λ₂‖δ‖²/(1 + ‖δ‖²).

For the optimum of (2), R(f) = λ̂, which proves (iii).

METHOD B: DECAY INEQUALITY AND NONNEGATIVE FORMS   [7 marks]

This method uses no expansion in eigenfunctions. It needs one lemma.

Lemma. Let Q(f,g) be a symmetric bilinear form with Q(f,f) ≥ 0 for all f in a linear space. If Q(ψ,ψ) = 0, then Q(ψ,g) = 0 for every g, and Q(ψ+δ,ψ+δ) = Q(δ,δ).

Proof. For every real s, 0 ≤ Q(ψ+sg,ψ+sg) = 2sQ(ψ,g) + s²Q(g,g). If Q(ψ,g) were nonzero, a small s of the opposite sign would make the right side negative. The second statement follows by expansion with g = δ.

B1. The slowest rate as a minimum. Define

κ = min 𝓔(f,f)/‖f‖² over nonzero mean-free f.

The minimum exists, because it can be sought on the closed and bounded set ‖f‖ = 1. It is positive, because 𝓔(f,f) vanishes for constants alone. Let ψ be a minimiser with ‖ψ‖ = 1. The form 𝓔(f,g) − κ⟨f,g⟩ is nonnegative on mean-free functions and vanishes at ψ. By the lemma,

𝓔(g,ψ) = κ⟨g,ψ⟩ for every mean-free g.

For constant g both sides are zero, so the equation holds for every g, and −Lψ = κψ. Conversely, let −Lφ = aφ with a ≠ 0. Then a⟨1,φ⟩ = −⟨1,Lφ⟩ = 0, so φ is mean-free and a = 𝓔(φ,φ)/‖φ‖² ≥ κ. Hence κ is the smallest nonzero eigenvalue, κ = 1/t₂.

B2. The bound. Let f be mean-free and nonzero, and put h = T_{s/2}f. Since T_s = T_{s/2}T_{s/2} and T_{s/2} is symmetric,

C_f(s) = ⟨T_{s/2}f, T_{s/2}f⟩ = ‖h‖².

This is positive, because the exponential T_{s/2} is invertible. From dh/ds = ½Lh,

dC_f/ds = 2⟨h, ½Lh⟩ = −𝓔(h,h) ≤ −κ‖h‖² = −C_f(s)/t₂.   (4)

The inequality applies because h is mean-free. Therefore

d/ds [exp(s/t₂) C_f(s)] ≤ 0.

Integration from 0 to τ gives exp(τ/t₂)C_f(τ) ≤ C_f(0), which is (i).

B3. Linear combinations. Let λ̂ be the largest value of R(w), reached at ŵ. It exists because R is continuous on the closed and bounded set |w| = 1 and does not depend on the length of w. The matrix

N = λ̂C(0) − C(τ)

satisfies wᵀNw ≥ 0 for every w, and ŵᵀNŵ = 0. By the lemma uᵀNŵ = 0 for every u, so Nŵ = 0:

C(τ)ŵ = λ̂ C(0)ŵ.

Any other eigenpair has λ = R(w) ≤ λ̂, so λ̂ is the largest eigenvalue. By B2, 0 < λ̂ ≤ exp(−τ/t₂) < 1. Taking logarithms gives ln λ̂ ≤ −τ/t₂ < 0, and hence t̂ = −τ/ln λ̂ ≤ t₂. This is (ii).

B4. Order of the error. On mean-free functions the form

D(f,g) = λ₂⟨f,g⟩ − ⟨f,T_τg⟩

is symmetric, and D(f,f) ≥ 0 by B2. From −Lψ = ψ/t₂ follows T_τψ = λ₂ψ, so D(ψ,ψ) = 0. For f = ψ + δ ≠ 0 with any mean-free δ, the lemma gives D(f,f) = D(δ,δ), and therefore

λ₂ − R(f) = [λ₂‖δ‖² − ⟨δ,T_τδ⟩] / ‖f‖².   (5)

The numerator is quadratic in δ, and ‖f‖ tends to 1 as δ tends to 0. This proves (iii). If δ is orthogonal to ψ, then ‖f‖² = 1 + ‖δ‖², and with ψ = ψ₂ the result agrees with (3).

WHAT EACH METHOD ASSUMES   [2 marks]

Both methods assume a finite number of connected sites, stationarity, detailed balance, mean-free and linearly independent descriptors, and correlation matrices that are equilibrium expectations. The bound is thus proved for expectations, not for estimates from a finite trajectory.

Method A rests on a complete orthonormal set of eigenfunctions. Once that set and the eigenvalues of T_τ are known, it works at the one lag τ and needs no derivative in time.

Method B rests on continuous time, through (4), and on the inequality 𝓔(f,f) ≥ ‖f‖²/t₂ for mean-free f. The bound (i) needs no eigenfunction beyond the identification of κ with 1/t₂. The error formula (5) needs the single eigenfunction ψ.

APPLICATION TO A FOUR-SITE MODEL   [4 marks]

Data. The sites 0, 1, 2, 3 form a chain with hops between neighbours. The temperature is 400 K and the lag is 1000 ns. The following parameters are assumed; they define a model defect, not a particular oxide.

Site free energies F_i: 0, 0.05, 0.02, 0.06 eV.
Saddle free energies S_01, S_12, S_23: 0.50, 0.60, 0.52 eV.
Attempt frequency ν: 10¹³ s⁻¹.
Local distortion q_i (dimensionless): 0.4, 0, 1.0, 0.9.

The rates are k_ij = ν exp[−(S_ij − F_i)/(k_B T)] with S_ij = S_ji. With π_i = exp[−F_i/(k_B T)]/Z and Z = Σ_i exp[−F_i/(k_B T)], the product π_i k_ij = ν exp[−S_ij/(k_B T)]/Z is symmetric in i and j, so detailed balance holds. Up to a constant, F_i = −k_B T ln π_i is the free-energy profile along the chain.

Reference. Diagonalisation of −L gives t₂ = 1740 ns and λ₂ = 0.563.

One descriptor. The site number z_i = i, with its mean removed, gives R = 0.494 and an implied time of 1420 ns.

Two descriptors. With z and q, both with their means removed, the matrices are

C_zz(0) = 1.15, C_zq(0) = 0.267, C_qq(0) = 0.116,
C_zz(τ) = 0.566, C_zq(τ) = 0.176, C_qq(τ) = 0.0547.

The largest eigenvalue of (2) is λ̂ = 0.5579, and the optimum is

f ∝ (z − ⟨1,z⟩) + 2.73 (q − ⟨1,q⟩).

The implied time is t̂ = 1713 ns. It exceeds the value from z alone and stays below t₂, as (ii) requires.

Error. Scaled to unit component along ψ₂, the optimum has ‖δ‖² = 0.00994. Equation (5) then gives λ₂ − λ̂ = 0.00555, in agreement with the difference of the two computed eigenvalues.